# When a fine laminate homogenises inside the spinodal

## What goes wrong without the gradient term

A laminate of two materials may be annealed in the hope of turning it into a mixed film. If the mean composition lies inside the spinodal, the free-energy density $f(c)$ has negative curvature there. Ordinary diffusion theory then gives

$$c_t=Mf''c_{xx},\qquad f''<0,$$

where the mobility $M$ is positive. A wave $\cos qx$ grows at the rate $M|f''|q^2$. According to this equation no laminate can be mixed, and the finest laminates separate fastest, at a rate without upper limit.

That conclusion is wrong because composition gradients also cost energy. For a weak modulation below a critical period, this cost exceeds the gain from separation, and the modulation decays. The result concerns the laminate's own modulation. The uniform film left behind is still unstable to longer waves.

## Model and conventions

Let $c$ be the fraction of one component, $x$ the depth and $L$ the laminate period. The free energy per unit area of one period is

$$F=\int_0^L\left[f(c)+K(c')^2\right]dx,\qquad K>0.$$

A prime on $c$ means $d/dx$; a prime on $f$ means $d/dc$. There is no factor ½ before $K$. If the gradient term is written $\tfrac12\kappa(c')^2$, then $\kappa=2K$ in all that follows.

The mean composition $c_0$ is conserved, $K$ is constant, and elastic strain is left out until its size is estimated below. Inside the spinodal we define

$$A=-f''(c_0)>0.$$

## The chemical potential

Change $c$ to $c+\epsilon v$, with $v$ periodic. To first order in $\epsilon$,

$$\frac{dF}{d\epsilon}=\int_0^L\left[f'(c)v+2Kc'v'\right]dx.$$

The 2 comes from differentiating the square. Integration by parts turns the second term into $-2Kc''v$; the boundary term $[2Kc'v]_0^L$ vanishes by periodicity. The factor multiplying $v$ is the chemical potential

$$\mu=f'(c)-2Kc''.$$

The flux runs down its gradient, $J=-M\mu'$, and conservation, $c_t=-J'$, gives

$$c_t=(M\mu')'.$$

The energy cannot rise, because one more integration by parts gives

$$\frac{dF}{dt}=\int_0^L\mu c_t\,dx=-\int_0^L M(\mu')^2dx\le0.$$

## Growth or decay of a weak wave

Write $c=c_0+u$ with $u$ small and of zero mean. Since $f'(c_0+u)=f'(c_0)-Au+O(u^2)$,

$$\mu'=-Au'-2Ku'''+O(u^2).$$

This is already first order, so a composition-dependent mobility enters only through $M(c_0)$, written $M$ from here on. Then

$$u_t=-M\left(Au''+2Ku''''\right).$$

For $u=a\cos qx$ we have $u''=-q^2u$ and $u''''=q^4u$. The amplitude therefore changes as $e^{Rt}$, with

$$R(q)=Mq^2\left(A-2Kq^2\right).$$

The rate is zero at $q_c=\sqrt{A/2K}$, which corresponds to the period

$$\boxed{L_c=\frac{2\pi}{q_c}=2\pi\sqrt{\frac{2K}{|f''(c_0)|}}}$$

A laminate of period $L$ contains the wave numbers $2\pi m/L$ with $m=1,2,\dots$. If $L<L_c$, the first exceeds $q_c$, and so do the rest. Every component of a weak laminate then decays. If $L>L_c$, the fundamental grows.

**Energy reading.** Over one period the mean of $u$ is zero, the mean of $u^2$ is $a^2/2$ and the mean of $(u')^2$ is $q^2a^2/2$. To second order the mean energy density changes by

$$-\frac A2\,\frac{a^2}{2}+K\,\frac{q^2a^2}{2}=\frac{a^2}{4}\left(2Kq^2-A\right).$$

The first term is the gain from separating and does not depend on the period. The second is the gradient cost, which rises as $1/L^2$. Mobility sets how fast the film responds, but not the sign.

**Limits.** For $L\gg L_c$ the rate tends to $MAq^2$, the uphill diffusion of the opening equation. For $L\ll L_c$ it tends to $-2MKq^4$, so the lifetime falls as $L^4$. At the edge of the spinodal $A\to0$ and $L_c\to\infty$. At $L=L_c$ itself the linear rate is zero, and higher-order terms decide.

## How weak must the modulation be?

The linear result can be turned into a bound at finite amplitude. Take $M$ constant, $q=2\pi/L$, and suppose that $f''\ge-B$ at all compositions visited. Let $w$ be the periodic, zero-mean function with $w''=-u$. Integrating by parts,

$$\frac12\frac{d}{dt}\int(w')^2=\int wu_t=M\int w\mu''=-M\int u\mu .$$

All integrals run over one period. Because $\int u=0$, the constant $f'(c_0)$ may be subtracted from $\mu$. Two facts are then needed:

$$u\left[f'(c_0+u)-f'(c_0)\right]\ge-Bu^2,\qquad \int u(-2Ku'')=2K\int(u')^2 .$$

The first follows by integrating $f''\ge-B$ from $c_0$ to $c_0+u$. Hence

$$\frac12\frac{d}{dt}\int(w')^2\le M\int\left[Bu^2-2K(u')^2\right].$$

No Fourier component of $u$ has a wave number below $q$, so $\int(u')^2\ge q^2\int u^2$. For the same reason $\int u^2=\int(w'')^2\ge q^2\int(w')^2$. If $2Kq^2>B$, these give

$$\frac12\frac{d}{dt}\int(w')^2\le-Mq^2\left(2Kq^2-B\right)\int(w')^2 .$$

The norm $\left[\int(w')^2\right]^{1/2}$ therefore decays at least as fast as $e^{-Mq^2(2Kq^2-B)t}$, and every Fourier component of the laminate goes to zero.

**Equal mean fractions.** For the regular solution used below,

$$f''(c)=n\left[\frac{k_BT}{c(1-c)}-2\Omega\right],$$

where $n$ is the number of mixing sites per volume and $\Omega$ the interaction energy per site. Since $c(1-c)$ is largest at $c=\tfrac12$, the curvature is most negative there. With $c_0=\tfrac12$ we may take $B=A$. Within this model, with constant mobility, a laminate of any amplitude then decays if $L<L_c$, provided $c$ stays between 0 and 1.

**Other mean fractions.** Here $B$ may exceed $A$. By continuity there is a $\delta>0$ such that $|u|\le\delta$ keeps $B$ below $2Kq^2$. It remains to show that $u$ stays in this range. While it does, the energy in excess of the uniform film obeys

$$G\ge\int\left[K(u')^2-\frac B2u^2\right]\ge\left(K-\frac{B}{2q^2}\right)\int(u')^2 .$$

The slope in turn limits the largest value of $u$. Applying the Cauchy–Schwarz inequality to the Fourier series, with $q_m=2\pi m/L$,

$$|u|^2\le\left(\sum_{m\ne0}\frac1{q_m^2}\right)\frac1L\int(u')^2=\frac{L}{12}\int(u')^2,$$

because $\sum_{m\ge1}m^{-2}=\pi^2/6$. Suppose that $|u|<\delta$ at the start and

$$G(0)<\frac{12\delta^2}{L}\left(K-\frac{B}{2q^2}\right).$$

If $|u|$ were ever to reach $\delta$, the two inequalities would require $G>G(0)$, but $G$ cannot rise. So $u$ is trapped and decays. This is a sufficient meaning of "weakly modulated".

**A strong laminate that survives.** The condition on amplitude is needed. With the parameters of the example below, the lower spinodal composition is 0.0783. Take $c_0=0.081$, just inside it, where $L_c=4.52$ nm, and a period of 4.07 nm, which is $0.9L_c$. A weak cosine raises the energy. Now consider one Gaussian peak per period, with standard deviation 0.21 nm and a maximum of about 0.526, on a uniform background of 0.015, which gives the required mean. Its energy is 0.34 eV/nm² *below* that of the uniform film. Since $F$ cannot rise, this profile cannot homogenise, although its period is below $L_c$.

## The uniform film is not the end state

In three dimensions, with isotropic $K$ and $M$, $d^2/dx^2$ becomes $\nabla^2$, and $R(q)$ applies to waves in every direction. All waves longer than $L_c$ grow. Setting the derivative of $R$ with respect to $q^2$ to zero gives

$$A-4Kq^2=0,\qquad q^2=\frac{A}{4K}=\frac{q_c^2}{2}.$$

The fastest wave thus has period $\sqrt2L_c$ and rate

$$R_{\max}=M\,\frac{A}{4K}\left(A-\frac A2\right)=\frac{MA^2}{8K}.$$

Could a thin film exclude these waves? With no flux through the faces and no surface energy that depends on composition, the depth modes are $\cos(m\pi x/H)$ for thickness $H$. The longest has period $2H$, so stability in depth needs $H<L_c/2$. Even then, waves in the plane of a wide film still grow. Homogenising the laminate therefore opens at most a time window; it does not produce a stable mixed film.

## Example: a titanium–aluminium nitride laminate

Consider rocksalt TiN and AlN mixing on the cation sites, with $c$ the Al fraction and

$$f=n\left\{\Omega c(1-c)+k_BT\left[c\ln c+(1-c)\ln(1-c)\right]\right\}.$$

The rough model values are $n=55$ nm⁻³, $\Omega=0.70$ eV, $K=0.60$ eV/nm, $c_0=0.5$ and $T=1173$ K, so $k_BT=0.1011$ eV. Then

$$A=55\,(2\times0.70-4\times0.1011)=54.8\ \text{eV/nm}^3,$$

$$L_c=2\pi\sqrt{\frac{2\times0.60}{54.8}}=0.93\ \text{nm}.$$

The mobility follows from a tracer diffusivity $D$, taken to be equal for both cations. In an ideal solution $f''=nk_BT/[c(1-c)]$, and $Mf''$ must equal $D$. With $D=10^{-3}$ nm²/s,

$$M=\frac{Dc_0(1-c_0)}{nk_BT}=4.50\times10^{-5}\ \text{nm}^5/(\text{eV s}).$$

For a laminate of period 0.63 nm, $q^2=(2\pi/0.63)^2=99.5$ nm⁻² and $2Kq^2=119.4$ eV/nm³. The gradient cost is about twice the gain, and

$$R=4.50\times10^{-5}\times99.5\times(54.8-119.4)=-0.289\ \text{s}^{-1}.$$

For a wave of period 2.10 nm, $2Kq^2$ is only 10.7 eV/nm³, and the same formula gives $R=+0.0177$ s⁻¹.

Both rates were tested by integrating the full nonlinear equation, at constant mobility, over ten laminate periods. The 0.63 nm laminate started with amplitude 0.05 and the 2.10 nm wave with 0.001. Over 10 s the mean rates were $-0.289$ and $+0.0177$ s⁻¹, and the laminate amplitude fell to 0.0028.

The finite-amplitude bound was tested at the same period with $u=0.40\cos qx+0.06\cos2qx$. After 8 s the norm defined above had fallen to 0.096 of its initial value, below the bound $e^{-0.289\times8}=0.099$.

In this continuum model the laminate reaches 1% of its initial amplitude after $\ln100/0.289=16$ s. The fastest-growing wave has period 1.32 nm and rate 0.0281 s⁻¹, so in the same time it grows by a factor $e^{0.0281\times15.9}=1.6$. Stability in depth would need a film thinner than 0.47 nm.

## How much of the new pattern is already there?

A factor of 1.6 is harmless only if the longer waves start small. Suppose each cation site is filled at random. The variance per site is $c_0(1-c_0)$, spread evenly over a region of wave-vector space of volume $(2\pi)^3n$. The share inside the unstable sphere $|\mathbf q|<q_c$ gives

$$\sigma^2=c_0(1-c_0)\frac{4\pi q_c^3/3}{(2\pi)^3n}=\frac{c_0(1-c_0)q_c^3}{6\pi^2n}.$$

With $q_c=6.76$ nm⁻¹, $\sigma=0.154$. An explicit random simple-cubic lattice of $48^3$ sites, with the same site density, agreed with this value to about 1%, the scatter between samples of this size. The estimate uses the continuum $q_c$; on the fcc cation lattice with a nearest-neighbour gradient energy the unstable region is larger and $\sigma\approx0.19$.

This local noise is larger than the laminate amplitude of 0.05. The laminate can still be defined, as the composition averaged over a wide plane, but the film is not locally uniform when that average becomes flat. Noise of this size also makes the linear growth factor a guide only. In this example the time window for a well-mixed film is short or absent.

## Strain and atomic planes

**Coherent strain.** Let the natural lattice parameter change by a relative amount $\eta$ per unit of $c$. Layers that share one in-plane lattice then carry an in-plane strain $e=-\eta u$. With cubic axes along the film normal and in the plane, the elastic energy density is

$$W=\tfrac12C_{11}(2e^2+e_z^2)+C_{12}(e^2+2ee_z).$$

The normal strain $e_z$ is free to relax, so $\partial W/\partial e_z=0$ and $e_z=-2C_{12}e/C_{11}$. Substitution gives

$$W=Ye^2,\qquad Y=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

Since $W=Y\eta^2u^2$, strain adds $2\eta^2Y$ to $f''$. Rough values $C_{11}=600$ GPa, $C_{12}=130$ GPa and $\eta=0.03$ give $Y=674$ GPa and an added term of 7.6 eV/nm³. The driving force falls from 54.8 to 47.2 eV/nm³, and the critical period rises to 1.00 nm, 8% above the unstrained value. This $\eta$ is on the low side: lattice parameters of about 0.424 nm for TiN and 0.405–0.407 nm for rocksalt AlN give $\eta\approx0.04$–0.047, an added term of 14–19 eV/nm³ and a critical period of 1.08–1.15 nm. If the elastic constants do not depend on composition, neglecting strain in a coherent laminate therefore errs on the safe side: a period that decays without strain also decays with it.

**Discrete planes.** The critical period is only a few times the spacing $d=0.21$ nm of the (001) cation planes; growth along [001] is assumed throughout. On planes, $(c')^2$ becomes $(c_{i+1}-c_i)^2/d^2$. For a cosine of amplitude $a$, the mean of $(c_{i+1}-c_i)^2$ is $a^2(1-\cos qd)$, where the continuum has $a^2q^2d^2/2$. Thus $q^2$ is replaced by $(2-2\cos qd)/d^2$, and the threshold is

$$\cos qd=1-\frac{Ad^2}{4K}.$$

This gives a critical period of 0.84 nm, 10% below the continuum value. The error is now on the unsafe side. Explicit layer energies show that a weak wave three planes long costs energy, while waves of four, five and six planes release it. The four-plane wave, at 0.84 nm, lies almost exactly at the threshold, so its sign is not a firm prediction; the continuum formula would have let it decay. With strain and planes together the threshold is 0.92 nm. The three-plane laminate decays in all these versions.

The rate changes more than the threshold. If the flux is also taken between neighbouring planes, $q^2$ is replaced throughout $R$. For three planes it becomes $3/d^2=68.0$ nm⁻², so without strain

$$R=4.50\times10^{-5}\times68.0\times(54.8-81.6)=-0.082\ \text{s}^{-1}.$$

The laminate then needs 56 s, not 16 s, to reach 1% of its initial amplitude. The largest growth rate is still $MA^2/8K$, so in linear theory a weak wave of the fastest-growing period grows in that time by a factor of 4.8, not 1.6. The time window is narrower than the continuum suggests.

**Uncertain inputs.** The value of $K$ can be compared with a nearest-neighbour bond model. Give each unlike pair the energy $\Omega/12$, since a cation has 12 cation neighbours. The mean energy of a bond is

$$\frac{\Omega}{12}\left[c_i(1-c_i)+c_j(1-c_j)+(c_i-c_j)^2\right].$$

With six bonds per site, the first two terms add up to $\Omega c(1-c)$. Four of the six join adjacent planes, so the last term gives $K=n\Omega d^2/3=0.57$ eV/nm and $L_c=0.90$ nm. If instead $\Omega$ is 20% larger at fixed $K=0.60$ eV/nm, $L_c$ becomes 0.82 nm.

## Beside the real material

Atomic layer deposition can produce TiN/AlN laminates, and rocksalt Ti–Al nitride is known to separate on strong heating, so both the structure and the tendency to separate are real. This does not show that a coherent rocksalt laminate with a period of only three planes can be deposited. The numbers are still those of a mean-field model. Its critical temperature, about 4100 K, is an extrapolation and not a temperature at which the solid could be studied. The diffusivity is the least certain input: all the times scale as $1/D$, while $L_c$ does not depend on it. Real films also break the assumption of a smooth continuum, which moves the threshold by 10% here and slows the decay of the three-plane laminate by a factor of about 3.5. They may contain grain boundaries and impurities, and AlN can leave the rocksalt structure for its stable wurtzite form; the model describes none of this. The cases evaluated above put the threshold between about 0.8 and 1.15 nm. Errors can add up: discrete planes together with a 20% larger $\Omega$ lower it to 0.71 nm, still above the three-plane period of 0.63 nm. If $K$ were also as low as 0.50 eV/nm, the threshold without strain would be 0.61 nm, and a three-plane wave would grow. With the parameter values adopted here, for a coherent (001) rocksalt film with equal mean fractions near 1173 K, the model supports a period of three cation planes for removing the laminate modulation. For (111) growth the plane spacing is 0.24 nm and three planes span 0.73 nm, against a threshold without strain of 0.79 nm; there a 20% larger $\Omega$ alone, or $K=0.50$ eV/nm alone, makes the three-plane wave grow. Three whole planes of pure TiN and AlN cannot give equal fractions, so at least one plane must already be mixed when deposited. It does not promise a film that stays mixed during a longer anneal.

The numerical output below lists most of the values; the remaining ones follow from the formulas given in the text.

## Numbers as computed

```
Anneal temperature: 1173 K
Thermal energy kT: 0.1011 eV
Cation density n: 55 nm^-3
Interaction energy omega: 0.7 eV
Gradient coefficient K: 0.6 eV/nm
Mean Al fraction: 0.5
Tracer diffusivity: 0.001 nm^2/s
Mobility M: 4.497e-05 nm^5/(eV s)
Model critical temperature: 4062 K
Lower spinodal Al fraction: 0.07834
A = -f'' at the mean: 54.76 eV/nm^3
Critical period, formula: 0.9301 nm
Critical period, from energy: 0.9301 nm
Critical wave number: 6.755 1/nm
Laminate period: 0.63 nm
Laminate starting amplitude: 0.05
Laminate rate, formula: -0.2889 1/s
Laminate rate, simulation: -0.289 1/s
Laminate amplitude after 10 s: 0.002779
Longer wave period: 2.1 nm
Longer wave starting amplitude: 0.001
Longer wave rate, formula: 0.01772 1/s
Longer wave rate, simulation: 0.01771 1/s
Time for laminate to reach 1%: 15.94 s
Fastest wave period: 1.315 nm
Fastest wave rate: 0.02809 1/s
Fastest wave gain in the 1% time: 1.565
Depth-stable thickness limit: 0.4651 nm
Strong laminate norm ratio at 8 s: 0.09568
Upper bound on that ratio: 0.09911
Edge case mean Al fraction: 0.081
Edge case critical period: 4.524 nm
Edge case period used: 4.071 nm
Edge case peak Al fraction: 0.5255
Peaked minus uniform energy: -0.3435 eV/nm^2
Cation plane spacing: 0.21 nm
Critical period, discrete planes: 0.8367 nm
Misfit strain per unit fraction: 0.03
Elastic constant C11: 600 GPa
Elastic constant C12: 130 GPa
Layer modulus Y: 673.7 GPa
Strain term added to f'': 7.568 eV/nm^3
Critical period with strain: 1.002 nm
Critical period, strain and planes: 0.9178 nm
K from bond model: 0.566 eV/nm
Critical period with bond-model K: 0.9033 nm
Critical period, omega 20% larger: 0.8217 nm
Random-alloy rms noise, formula: 0.1538
Random-alloy rms noise, lattice: 0.1535
```
